# Why a thermal phonon-assisted exciton line is about 1.8 kT wide: a program that tests the result

```python
"""
Result under test: a thermal phonon-assisted free-exciton line
    I(E) ~ sqrt(E) exp(-E/kT),   E = photon energy above threshold,
has a full width at half maximum (FWHM) of about 1.8 kT.
x = E/kT; K = centre-of-mass wavevector; R = exciton binding energy;
eps = internal energy of the electron-hole pair in units of R.
Example: TO-phonon line of silicon, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw, gamma

# ---------- ideal line: roots from the definition ----------
def power_line_points(power):
    """Peak and half-height points of x**power * exp(-x)."""
    def line(x):
        return x**power * np.exp(-x)
    peak = minimize_scalar(lambda x: -line(x), bounds=(1e-6, 10),
                           method="bounded", options={"xatol": 1e-10}).x
    half = line(peak) / 2
    low = brentq(lambda x: line(x) - half, 0, peak, xtol=1e-13)
    high = brentq(lambda x: line(x) - half, peak, 40, xtol=1e-13)
    return peak, low, high

peak, x_low, x_high = power_line_points(0.5)
width_ideal = x_high - x_low
c = 1 / (8 * np.e)
lambert_low = -lambertw(-1 / (4 * np.e), 0).real / 2
lambert_high = -lambertw(-1 / (4 * np.e), -1).real / 2
low_steps, high_steps = [0.0], [2.0]
for _ in range(40):
    low_steps.append(c * np.exp(2 * low_steps[-1]))
    high_steps.append(0.5 * np.log(high_steps[-1] / c))
assert abs(peak - 0.5) < 1e-6
assert abs(x_low - lambert_low) < 1e-8
assert abs(x_high - lambert_high) < 1e-8
assert abs(low_steps[-1] - x_low) < 1e-8
assert abs(high_steps[-1] - x_high) < 1e-8
assert abs(width_ideal - 1.8) < 0.01

# ---------- example parameters (rough or assumed) ----------
temperature = 40.0                 # K
exciton_eV, phonon_eV = 1.155, 0.058
binding_meV = 14.7
m_long, m_trans, m_hole = 0.92, 0.19, 0.40   # in units of m_e
lo_shift_meV, lo_strength = 2.0, 0.10
split_meV, blur_meV = 0.3, 1.0
density_cm3, degeneracy = 1e15, 48
phonon_speed = 2000.0              # m/s
nonparabolic = 0.10                # relative DOS growth per kT
k_meV = const.k / const.e * 1e3
kT = k_meV * temperature
threshold_eV = exciton_eV - phonon_eV
M_long, M_trans = m_long + m_hole, m_trans + m_hole
M_dos = (M_long * M_trans**2) ** (1 / 3)

# ---------- direct sum over a cubic K lattice, anisotropic mass ----------
x_max, window, n_axis = 2.2, 0.02, 250
spacing = np.sqrt(x_max * M_trans) / n_axis
k_trans = (np.arange(n_axis) + 0.5) * spacing
k_long = np.arange(0.5 * spacing, np.sqrt(x_max * M_long), spacing)
plane = ((k_trans[:, None]**2 + k_trans[None, :]**2) / M_trans).ravel()
centres = (x_low, 0.5, x_high)
window_sum = np.zeros(3)
bin_sum = np.zeros(11)
for kz in k_long:
    x = plane + kz**2 / M_long
    x = x[x < x_max]
    boltzmann = np.exp(-x)
    index = np.minimum((x / 0.2).astype(int), 10)
    bin_sum += np.bincount(index, weights=boltzmann, minlength=11)
    for j, centre in enumerate(centres):
        window_sum[j] += boltzmann[np.abs(x - centre) < window / 2].sum()
bin_exact = np.array([quad(lambda x: np.sqrt(x) * np.exp(-x),
                           0.2 * j, 0.2 * (j + 1))[0] for j in range(11)])
bin_error = np.max(np.abs(bin_sum / bin_sum.sum()
                          / (bin_exact / bin_exact.sum()) - 1))
ratio_low = window_sum[0] / window_sum[1]
ratio_high = window_sum[2] / window_sum[1]
# Tolerances allow for the finite number of lattice points per shell.
assert bin_error < 0.01
assert abs(ratio_low - 0.5) < 0.015
assert abs(ratio_high - 0.5) < 0.015

# ---------- tools for spectra on a grid of x ----------
step = 1e-3
grid = np.arange(-3000, 15001) * step
root = np.sqrt(np.maximum(grid, 0))
ideal = root * np.exp(-grid)

def fwhm(spectrum):
    """Distance between the outermost half-height points, in kT."""
    half = spectrum.max() / 2
    above = np.flatnonzero(spectrum >= half)
    i, j = above[0], above[-1]
    left = grid[i] - step * (spectrum[i] - half) / (spectrum[i] - spectrum[i-1])
    right = grid[j] + step * (spectrum[j] - half) / (spectrum[j] - spectrum[j+1])
    return right - left

def shifted(spectrum, shift):
    return np.interp(grid - shift, grid, spectrum, left=0.0)

def add_lo(spectrum):
    return spectrum + lo_strength * shifted(spectrum, lo_shift_meV / kT)

def add_split(spectrum):
    gap = split_meV / kT
    return spectrum + np.exp(-gap) * shifted(spectrum, gap)

sigma = blur_meV / kT / np.sqrt(8 * np.log(2))
def blur(spectrum):
    half_size = int(6 * sigma / step)
    offset = np.arange(-half_size, half_size + 1) * step
    kernel = np.exp(-offset**2 / (2 * sigma**2))
    return np.convolve(spectrum, kernel / kernel.sum(), mode="same")

def variance(spectrum):
    weight = spectrum / spectrum.sum()
    mean = (weight * grid).sum()
    return (weight * (grid - mean)**2).sum()

assert abs(fwhm(ideal) - width_ideal) < 1e-4
assert abs(variance(blur(ideal)) - variance(ideal) - sigma**2) < 5e-4

# ---------- bound and unbound pairs, hydrogenic model ----------
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2

def continuum_weight(eps):
    speed = np.sqrt(np.maximum(eps, 1e-12))
    return 0.5 / (1 - np.exp(-2 * np.pi / speed))

def pair_spectrum(T):
    r = binding_meV / (k_meV * T)
    n_levels = 10
    total = np.zeros_like(grid)
    for n in range(1, n_levels + 1):
        onset = r * (1 - 1 / n**2)
        total += np.sqrt(np.maximum(grid - onset, 0)) / n**3
    # Levels above n_levels are merged into a continuum below eps = 0.
    bottom = -1 / (n_levels + 0.5)**2
    top = grid / r - 1
    span = np.maximum(top - bottom, 0)
    for s, w in zip(nodes, weights):
        eps = top - span * s**2
        total += (w * continuum_weight(eps) * 2 * span * s**2
                  * np.sqrt(r * span))
    return total * np.exp(-grid)

# Independent check: s states of -u'' - 2u/r = eps u in a large sphere.
h = 0.02
radius = np.arange(1, 1500) * h
levels, vectors = eigh_tridiagonal(2 / h**2 - 2 / radius,
                                   -np.ones(len(radius) - 1) / h**2)
slope = vectors[0] / np.sqrt(h) / (h * (1 - h))
contact = slope**2 / 4             # unity for the hydrogenic ground state
pair_errors, pair_widths = [], []
for T in (40.0, 77.0, 300.0):
    r = binding_meV / (k_meV * T)
    spectrum = pair_spectrum(T)
    area = spectrum.sum() * step
    box_area = gamma(1.5) * np.sum(contact * np.exp(-r * (1 + levels)))
    pair_errors.append(abs(area / box_area - 1))
    pair_widths.append(fwhm(spectrum))
assert max(pair_errors) < 5e-3     # finite radial step and box
onset_n2 = 0.75 * binding_meV / kT
assert onset_n2 > x_high
assert abs(pair_widths[0] - width_ideal) < 1e-4

# Uncorrelated pairs: convolving two square-root densities gives E**2.
free_pairs = quad(lambda e: np.sqrt(e * (1.7 - e)), 0, 1.7)[0]
assert abs(free_pairs - np.pi * 1.7**2 / 8) < 1e-6
p_forb, l_forb, h_forb = power_line_points(1.5)
p_free, l_free, h_free = power_line_points(2.0)

# ---------- sizes of neglected effects at the example temperature ----------
mass = M_dos * const.m_e
thermal_length = const.h / np.sqrt(2 * np.pi * mass * const.k * temperature)
occupation = density_cm3 * 1e6 * thermal_length**3 / degeneracy
bose = root / (np.exp(grid) / occupation - 1)
photon = ideal * (1 + grid * kT * 1e-3 / threshold_eV)**3
curved = ideal * (1 + nonparabolic * np.maximum(grid, 0))
K_thermal = np.sqrt(2 * mass * const.k * temperature) / const.hbar
dispersion_meV = const.hbar * phonon_speed * K_thermal / const.e * 1e3
combined = fwhm(blur(add_lo(add_split(pair_spectrum(temperature)))))

def change(spectrum):
    return 100 * (fwhm(spectrum) / fwhm(ideal) - 1)

def wavelength_nm(energy_eV):
    return const.h * const.c / (energy_eV * const.e) * 1e9

E_low = threshold_eV + x_low * kT * 1e-3
E_peak = threshold_eV + 0.5 * kT * 1e-3
E_high = threshold_eV + x_high * kT * 1e-3

# ---------- output ----------
print(f"constant c = 1/(8e): {c:.6f}")
print("lower iterates:", " ".join(f"{v:.5f}" for v in low_steps[:6]))
print("upper iterates:", " ".join(f"{v:.5f}" for v in high_steps[:9]))
print(f"slopes at roots: {2*x_low:.3f} {1/(2*x_high):.3f}")
print(f"peak x: {peak:.4f}; peak height: {1/np.sqrt(2*np.e):.5f}")
print(f"half-height roots x: {x_low:.6f} {x_high:.6f}")
print(f"FWHM / kT: {width_ideal:.6f}")
print(f"1.8 kT rule is high by: {100*(1.8/width_ideal-1):.2f} %")
print(f"K sum, largest bin error: {100*bin_error:.2f} %")
print(f"K sum, intensity ratios at roots: {ratio_low:.4f} {ratio_high:.4f}")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} meV")
print(f"exciton energy: {exciton_eV:.3f} eV")
print(f"TO phonon energy: {phonon_eV*1e3:.0f} meV")
print(f"threshold: {threshold_eV:.4f} eV")
print(f"peak: {E_peak:.5f} eV = {wavelength_nm(E_peak):.2f} nm")
print(f"half-height energies: {E_low:.5f} {E_high:.5f} eV")
print(f"FWHM: {width_ideal*kT:.3f} meV")
print(f"FWHM: {wavelength_nm(E_low)-wavelength_nm(E_high):.2f} nm")
print(f"binding energy: {binding_meV:.1f} meV")
print(f"n=2 onset: {onset_n2:.3f} kT")
print(f"electron masses: {m_long:.2f} {m_trans:.2f} m_e")
print(f"assumed hole mass: {m_hole:.2f} m_e")
print(f"exciton masses: {M_long:.2f} {M_trans:.2f} m_e")
print(f"density-of-states exciton mass: {M_dos:.3f} m_e")
print(f"LO shift: {lo_shift_meV:.1f} meV; strength: {lo_strength:.2f}")
print(f"LO line, width change: {change(add_lo(ideal)):.2f} %")
print(f"splitting: {split_meV:.1f} meV")
print(f"splitting, width change: {change(add_split(ideal)):.2f} %")
print(f"Gaussian broadening FWHM: {blur_meV:.1f} meV")
print(f"broadening, width change: {change(blur(ideal)):.2f} %")
print(f"assumed DOS growth: {100*nonparabolic:.0f} % per kT")
print(f"nonparabolicity, width change: {change(curved):.2f} %")
print(f"photon factor cubed, width change: {change(photon):.2f} %")
print(f"exciton density: {density_cm3:.0e} cm^-3; states: {degeneracy}")
print(f"thermal wavelength: {thermal_length*1e9:.2f} nm")
print(f"degeneracy parameter: {occupation:.2e}")
print(f"Bose statistics, width change: {change(bose):.4f} %")
print(f"assumed phonon group speed: {phonon_speed:.0f} m/s")
print(f"phonon dispersion energy for density-of-states mass: {dispersion_meV:.3f} meV")
print(f"LO+splitting+broadening+pairs FWHM: {combined*kT:.3f} meV")
print(f"same FWHM: {combined:.4f} kT")
print(f"apparent temperature: {temperature*combined/width_ideal:.2f} K")
for T, value in zip((40, 77, 300), pair_widths):
    print(f"pair-spectrum FWHM at {T} K: {value:.4f} kT")
print(f"pair area, largest error against box: {100*max(pair_errors):.3f} %")
print(f"forbidden line FWHM: {h_forb-l_forb:.4f} kT")
print(f"uncorrelated pairs FWHM: {h_free-l_free:.4f} kT")
print("verified")
```

It prints:

```
constant c = 1/(8e): 0.045985
lower iterates: 0.00000 0.04598 0.05041 0.05086 0.05091 0.05091
upper iterates: 2.00000 1.88629 1.85703 1.84921 1.84710 1.84653 1.84637 1.84633 1.84632
slopes at roots: 0.102 0.271
peak x: 0.5000; peak height: 0.42888
half-height roots x: 0.050914 1.846317
FWHM / kT: 1.795403
1.8 kT rule is high by: 0.26 %
K sum, largest bin error: 0.01 %
K sum, intensity ratios at roots: 0.4993 0.5007
temperature: 40 K; kT: 3.4469 meV
exciton energy: 1.155 eV
TO phonon energy: 58 meV
threshold: 1.0970 eV
peak: 1.09872 eV = 1128.44 nm
half-height energies: 1.09718 1.10336 eV
FWHM: 6.189 meV
FWHM: 6.34 nm
binding energy: 14.7 meV
n=2 onset: 3.198 kT
electron masses: 0.92 0.19 m_e
assumed hole mass: 0.40 m_e
exciton masses: 1.32 0.59 m_e
density-of-states exciton mass: 0.772 m_e
LO shift: 2.0 meV; strength: 0.10
LO line, width change: 7.28 %
splitting: 0.3 meV
splitting, width change: -0.49 %
Gaussian broadening FWHM: 1.0 meV
broadening, width change: -0.01 %
assumed DOS growth: 10 % per kT
nonparabolicity, width change: 9.71 %
photon factor cubed, width change: 0.95 %
exciton density: 1e+15 cm^-3; states: 48
thermal wavelength: 13.42 nm
degeneracy parameter: 5.03e-05
Bose statistics, width change: -0.0016 %
assumed phonon group speed: 2000 m/s
phonon dispersion energy for density-of-states mass: 0.348 meV
LO+splitting+broadening+pairs FWHM: 6.651 meV
same FWHM: 1.9295 kT
apparent temperature: 42.99 K
pair-spectrum FWHM at 40 K: 1.7954 kT
pair-spectrum FWHM at 77 K: 1.8551 kT
pair-spectrum FWHM at 300 K: 2.7174 kT
pair area, largest error against box: 0.025 %
forbidden line FWHM: 2.9586 kT
uncorrelated pairs FWHM: 3.3947 kT
verified
```
